# Axilrod–Teller energy of equilateral and collinear atomic triples

## Problem

Dispersion forces help to hold an abrasive particle on a polished wafer. They can be estimated by adding pair energies $-C_6/r^6$ over all pairs of atoms or structural units. For well-separated atoms, the leading non-additive term missing from such a sum is the triple-dipole, or Axilrod–Teller, energy $E_3$.

Consider three identical spherical atoms in their ground states, far enough apart for their electron clouds not to overlap, yet close enough for retardation to be neglected.

(a) Find $E_3$ for an equilateral triangle of side $R$ and for a straight line with spacings $R$, $R$, $2R$.

(b) Compare each result, in sign and size, with the sum of the three pair energies.

(c) Evaluate both for a rough model of silica, which is used as an abrasive. Each SiO$_2$ unit is one oscillator with polarizability volume $\alpha=0.003$ nm$^3$, excitation energy $\hbar\omega_0=15$ eV and spacing $R=0.36$ nm.

(d) How far can the leading term be trusted at this spacing?

Derivations use Hartree atomic units. Since $\alpha$ is a volume, the final formulas also hold with lengths in nm and $\omega_0$ read as $\hbar\omega_0$ in eV.

## First estimate by scaling

A dipole $d$ on one atom produces a field of order $d/R^3$ at a neighbour, which answers with a dipole of order $\alpha d/R^3$. Each further coupling therefore costs a factor
$$x=\frac{\alpha}{R^3}=\frac{0.003}{0.36^3}=0.0643 .$$
The only energy scale is $\omega_0$. The pair energy needs two couplings and the three-body energy three, so
$$|E_{\rm pair}|\sim\omega_0x^2\approx 62\ \text{meV},\qquad |E_3|\sim\omega_0x^3\approx 4\ \text{meV}.$$
The estimated correction is about 6%. Scaling gives neither its sign nor its dependence on shape.

## Solution at leading order

### Coupling and pair energy

The dipole coupling is
$$V=\sum_{a<b}\mathbf d_a\cdot T_{ab}\,\mathbf d_b,\qquad T_{ab}=\frac{1-3\,\mathbf n\mathbf n}{r_{ab}^3},$$
where $\mathbf n$ is the unit vector along the pair. Let an atom have dipole-excited levels at energies $\omega_k$ above the ground state. Spherical symmetry gives, after summing over the three states of a level,
$$\langle0|d_i|k\rangle\langle k|d_j|0\rangle=\mu_k^2\delta_{ij},\qquad \alpha(iu)=\sum_k\frac{2\omega_k\mu_k^2}{\omega_k^2+u^2}.$$

An odd number of dipole operators on one atom has zero ground-state expectation value, by parity. The first-order energy therefore vanishes. In second order the same pair must act twice, so this order is a sum over pairs. With $\mathrm{Tr}\,T^2=(1+1+4)/r^6=6/r^6$,
$$E_2=-\frac{6}{r^6}\sum_{kl}\frac{\mu_k^2\mu_l^2}{\omega_k+\omega_l}.$$
Partial fractions give
$$J_2(a,b)=\int_0^\infty\!\frac{du}{(a^2+u^2)(b^2+u^2)}=\frac{1}{b^2-a^2}\left(\frac{\pi}{2a}-\frac{\pi}{2b}\right)=\frac{\pi}{2ab(a+b)}.$$
Hence $\int_0^\infty\alpha^2du=2\pi\sum\mu_k^2\mu_l^2/(\omega_k+\omega_l)$, and
$$E_2=-\frac{C_6}{r^6},\qquad C_6=\frac3\pi\int_0^\infty\alpha(iu)^2\,du .$$

### Third order

Because the first-order energy is zero, third-order perturbation theory reduces to
$$E_3=\sum_{m,n\ne0}\frac{V_{0m}V_{mn}V_{n0}}{\Delta_m\Delta_n},$$
where $\Delta$ is the excitation energy. The two negative denominators have multiplied to a positive one.

Three couplings touch atoms six times in all, and each atom must be touched an even number of times. Three couplings on one pair would touch each of its atoms three times, which is forbidden. What remains is the loop 12, 23, 31, with each atom touched twice. The $\delta_{ij}$ of each atom joins neighbouring tensors, and the numerator becomes $\mu_a^2\mu_b^2\mu_c^2\,\mathrm{Tr}(T_{12}T_{23}T_{31})$.

The three couplings can act in six orders. The first excites two atoms, the middle one moves one excitation to the third atom, and the last returns both excited atoms to the ground state. Writing $a,b,c$ for the three excitation energies, the denominators sum to
$$2\left[\frac1{(a+b)(a+c)}+\frac1{(b+a)(b+c)}+\frac1{(c+a)(c+b)}\right]=\frac{4(a+b+c)}{(a+b)(b+c)(c+a)}\equiv F(a,b,c).$$

This too is a frequency integral. Splitting the factors containing $a$ and $c$,
$$J_3=\int_0^\infty\!\frac{du}{(a^2+u^2)(b^2+u^2)(c^2+u^2)}=\frac{J_2(a,b)-J_2(b,c)}{c^2-a^2}.$$
Over a common denominator the numerator contains $c(b+c)-a(a+b)=(c-a)(a+b+c)$, so
$$J_3=\frac{\pi(a+b+c)}{2abc\,(a+b)(b+c)(c+a)}=\frac{\pi F}{8abc}.$$
The product of three polarizabilities carries $8abc\,\mu_a^2\mu_b^2\mu_c^2$. Its integral is thus $\pi\sum\mu_a^2\mu_b^2\mu_c^2F$, and
$$E_3=\frac{C_9}{3}\,\mathrm{Tr}(T_{12}T_{23}T_{31}),\qquad C_9=\frac3\pi\int_0^\infty\alpha(iu)^3du>0 .$$
The sign of $E_3$ is the sign of the trace.

### The angular factor

Let $\mathbf a,\mathbf b,\mathbf c$ be unit vectors along 12, 23 and 31. Multiplying out,
$$\mathrm{Tr}[(1-3\mathbf a\mathbf a)(1-3\mathbf b\mathbf b)(1-3\mathbf c\mathbf c)]=3-9+9[(\mathbf a\!\cdot\!\mathbf b)^2+(\mathbf b\!\cdot\!\mathbf c)^2+(\mathbf c\!\cdot\!\mathbf a)^2]-27(\mathbf a\!\cdot\!\mathbf b)(\mathbf b\!\cdot\!\mathbf c)(\mathbf c\!\cdot\!\mathbf a).$$
The vectors run head to tail, so each scalar product is minus the cosine of an interior angle. With $c_i=\cos\gamma_i$ the trace is $-6+9(c_1^2+c_2^2+c_3^2)+27c_1c_2c_3$.

The angles add to $\pi$, so $c_3=-\cos(\gamma_1+\gamma_2)$, or $c_3+c_1c_2=\sin\gamma_1\sin\gamma_2$. Squaring gives
$$c_3^2+2c_1c_2c_3+c_1^2c_2^2=(1-c_1^2)(1-c_2^2),$$
hence $c_1^2+c_2^2+c_3^2=1-2c_1c_2c_3$. The trace becomes $3+9c_1c_2c_3$, and
$$E_3=C_9\,\frac{1+3\cos\gamma_1\cos\gamma_2\cos\gamma_3}{r_{12}^3r_{23}^3r_{31}^3}.$$

### The two shapes

For the equilateral triangle each cosine is $1/2$:
$$E_3^{\rm eq}=\left(1+\frac38\right)\frac{C_9}{R^9}=+\frac{11}{8}\frac{C_9}{R^9}.$$
On the line the angles are $0$, $0$ and $\pi$. The numerator is $1-3=-2$, and the long side contributes $2^3$ to the denominator:
$$E_3^{\rm line}=-\frac{2}{8}\frac{C_9}{R^9}=-\frac14\frac{C_9}{R^9}.$$
The triangle is destabilized and the line stabilized.

The tensors show why. On the line, dipoles along the axis have $T_{zz}=-2/r^3$ for every pair, so all three can point the same way and lower every pair's energy. This part contributes $(-2)^3=-8$ to the trace before division by the distances, and the two transverse directions contribute $+1$ each. In the triangle, dipoles normal to the plane have $T_{zz}=+1/R^3$. Each pair favours opposite dipoles, which three atoms cannot all satisfy. This direction contributes $+1$ to the total $33/8$; the in-plane directions supply the other $25/8$, also positive.

An isosceles triangle connects the two cases. For apex angle $\theta$, each base angle is $(\pi-\theta)/2$, and its squared cosine is $(1-\cos\theta)/2$. The sign changes when
$$1+\tfrac32\cos\theta(1-\cos\theta)=0,\qquad \cos\theta=\frac{3-\sqrt{33}}6,$$
the other root exceeding one. This gives $\theta=117.2^\circ$: narrower triangles have positive $E_3$, wider ones negative.

### Relative size

The pair sums are $-3C_6/R^6$ for the triangle and $-(2+1/64)C_6/R^6=-(129/64)C_6/R^6$ for the line. Therefore
$$\frac{E_3^{\rm eq}}{E_{\rm pairs}}=-\frac{11}{24}\frac{C_9}{C_6R^3},\qquad \frac{E_3^{\rm line}}{E_{\rm pairs}}=+\frac{16}{129}\frac{C_9}{C_6R^3}.$$
A negative ratio means weaker total attraction.

A Drude atom is an isotropic harmonic oscillator, with $\alpha(iu)=\alpha\omega_0^2/(\omega_0^2+u^2)$. Setting all frequencies equal gives $J_2=\pi/(4\omega_0^3)$ and $J_3=3\pi/(16\omega_0^5)$, so
$$C_6=\tfrac34\alpha^2\omega_0,\qquad C_9=\tfrac9{16}\alpha^3\omega_0,\qquad \frac{C_9}{C_6R^3}=\tfrac34x .$$
The two ratios become $-\tfrac{11}{32}x$ and $+\tfrac4{43}x$.

### Numbers for the silica model

The coefficients are
$$C_6=0.75(0.003)^2(15)=1.01\times10^{-4}\ \text{eV nm}^6,$$
$$C_9=0.5625(0.003)^3(15)=2.28\times10^{-7}\ \text{eV nm}^9 .$$
At $R=0.36$ nm one pair has energy $-46.5$ meV, and $C_9/R^9=2.24$ meV.

- Triangle: the pair sum is $3(-46.5)=-139.5$ meV and $E_3=\tfrac{11}8(2.24)=+3.08$ meV (113 microhartree). The pair attraction is reduced by 2.2%.
- Line: the pair sum is $\tfrac{129}{64}(-46.5)=-93.8$ meV and $E_3=-\tfrac14(2.24)=-0.56$ meV ($-21$ microhartree). The pair attraction is increased by 0.6%.

## Comparison with the estimate

Scaling gave 6.4% for the ratio. It is too large by $32/11\approx2.9$ for the triangle and by $43/4\approx11$ for the line. The power of $x$ is right; the numerical factors matter. Part of the gap is bookkeeping: the estimate compared $E_3$ with one pair, whereas these ratios use the pair sum, which is 3 pair energies for the triangle and $129/64\approx2$ for the line. The Drude spectrum contributes $3/4$ to both ratios. For the triangle this nearly cancels the angular factor $11/8$, so against a single pair $E_3$ is $\tfrac{33}{32}x$, almost exactly the estimate. On the line, the long side and the partial cancellation between axial and transverse dipoles reduce the result further. In absolute terms, 4 meV compares with 3.1 and 0.56 meV.

## How far the leading term holds

### Higher dipole orders

For Drude atoms the full dipole problem can be solved. An oscillator of charge $q$ and mass $m$ has $\alpha=q^2/(m\omega_0^2)$, so the nine displacements have stiffness matrix $m\omega_0^2(1+M)$, where $M$ has blocks $\alpha T_{ab}$. If $\lambda$ are the eigenvalues of $1+M$, the normal frequencies are $\omega_0\sqrt\lambda$, and the zero-point energy shifts by
$$E=\frac{\omega_0}{2}\sum(\sqrt\lambda-1)=\frac{\omega_0}2\,\mathrm{Tr}\left(\frac M2-\frac{M^2}8+\frac{M^3}{16}-\frac{5M^4}{128}+\dots\right).$$

The cubic trace contains the loop from three starting points in two directions. It is $6(33/8)x^3=24.75x^3$ for the triangle and $6(-3/4)x^3=-4.5x^3$ for the line.

In fourth order, a closed path visiting all three atoms goes from a centre $i$ to one neighbour, back, to the other, and back. It has four cyclic forms. Since $(1-3\mathbf n\mathbf n)^2=1+3\mathbf n\mathbf n$, each gives
$$\mathrm{Tr}(T_{ij}^2T_{ik}^2)=\frac{9(1+\cos^2\gamma_i)}{r_{ij}^6r_{ik}^6}.$$
The triangle totals $3\cdot4\cdot9\cdot\tfrac54=135$. The line totals $72$ from the middle atom and $2\cdot72/64=2.25$ from the ends, or $74.25$. These terms enter with a negative sign, so both are attractive. Dividing by the cubic terms,
$$\frac{E_{\rm nonadd}}{E_3}\approx1-\frac{75}{22}x\quad\text{(triangle)},\qquad 1+\frac{165}{16}x\quad\text{(line)}.$$

At $x=0.0643$ these are 0.78 and 1.66. Numerical diagonalization of the matrices, with the pair energies subtracted, gives 0.81 and 1.71: non-additive energies of $+2.5$ and $-0.96$ meV. The signs survive, but the line's small leading term is a poor measure of its size. At $R=0.80$ nm, with $\alpha$ and $\omega_0$ held fixed, the factors are 0.98 and 1.06.

### Quadrupoles

Expanding the Coulomb energy one order further couples a quadrupole on one oscillator to a dipole on another through $\tfrac12q^2x_ix_jy_mG_{ijm}$, where $G=\nabla\nabla\nabla(1/r)$. For direction $\mathbf u$,
$$r^4G_{ijm}=-15u_iu_ju_m+3(\delta_{ij}u_m+\delta_{im}u_j+\delta_{jm}u_i).$$
Each displacement component has variance $s^2=\hbar/(2m\omega_0)$, and the quadrupole excitation costs $2\omega_0$. The values of $\alpha$ and $\omega_0$ fix only $q^2/m$, so the mass is a further free choice. Taking the electron mass (which implies $q\approx2.5e$) gives $s^2=0.00254$ nm$^2$. The percentages below are proportional to $s^2$ and hold only for this choice.

For a pair, take $\mathbf u$ along $z$. Then $r^4G_{zzz}=-6$ and $r^4G_{zxx}=r^4G_{zyy}=3$. The sum of squares is $36+6\cdot9=90$. Because $G$ is traceless, the mean square coupling is $\tfrac14\cdot2\cdot90=45$ for each choice of quadrupole atom, in units of $q^4s^6/R^8$. The dipole value is 6, in units of $q^4s^4/R^6$. With excitation energies $3\omega_0$ and $2\omega_0$, the energy ratio is $(90/3)/(6/2)\,s^2/R^2=10s^2/R^2$, or 20%. With this mass, the omitted term is about 9 meV per pair and exceeds $E_3$. The choice probably understates the effect: it gives $C_8/C_6=10s^2\approx9$ bohr$^2$, whereas krypton, an atom of similar polarizability, has about 30 bohr$^2$. For such an atom the quadrupole corrections in this section would be roughly three times larger.

In the three-body loop, let atom $k$ respond through its quadrupole, with its neighbours in directions $\mathbf u$ and $\mathbf v$ and $c=\mathbf u\cdot\mathbf v$. Apart from distances, the contraction $G_{ijm}(\mathbf u)G_{ijn}(\mathbf v)$ is
$$(225c^2-90+63)u_mv_n-90c(u_mu_n+v_mv_n)+18v_mu_n+18c\,\delta_{mn}.$$
The terms 225, $-90$ and $-90c$ come from products containing $-15$; the rest come from the product of the two brackets. This is contracted with $T_{mn}$ of the opposite side and halved.

For the triangle, $c=\tfrac12$, $\mathbf uT\mathbf v=\tfrac54$ and $\mathbf uT\mathbf u=\mathbf vT\mathbf v=\tfrac14$ in units of $R^{-3}$. Each centre gives $\tfrac12[47.25(\tfrac54)-45(\tfrac12)]=18.28$, and three give 54.8. The frequency factor is $F(2,1,1)/F(1,1,1)=(8/9)/(3/2)=16/27$. Relative to $E_3$ the term is
$$\frac{16}{27}\,\frac{54.8}{33/8}\,\frac{s^2}{R^2}=+15\%.$$

For the line, the same contraction with $\mathbf u=\mathbf v$ gives $-36$. Each end atom contributes $-36/2^4=-2.25$. For the middle atom the directions are opposite, which reverses the sign, and the opposite side is $2R$, giving $+36/2^3=4.5$. The sum is zero for equal spacings. The next terms, with two quadrupoles or one octupole, are of order $s^4/R^4$. For the electron mass they add about 2% of $E_3$ for the triangle and 0.7% for the line, and nine times as much if $s^2$ is three times larger. The signs are unchanged.

### The model beside real silica

The value of $\alpha$ is reasonable. With refractive index $n=1.46$ and volume $R^3$ per unit, the Clausius–Mossotti relation gives
$$\alpha=\frac{3R^3}{4\pi}\frac{n^2-1}{n^2+2}=0.00305\ \text{nm}^3 .$$
The single energy of 15 eV is a rough choice. Real silica also breaks the assumption of separate units: neighbours in the solid are chemically bonded. Even between unbonded units, overlap repulsion matters. If a 12-6 potential $A/r^{12}-C_6/r^6$ has zero force at $R$, then $12A/R^{13}=6C_6/R^7$, and the repulsion is half the pair attraction, 23 meV, well above either $E_3$.

In a water-based polishing slurry, units far enough apart have water between them. Treating water as a continuum with $n_w=1.33$, and taking the optical contrast as the same at all frequencies, each polarizability is multiplied by
$$\frac{(n^2-n_w^2)/(n^2+2n_w^2)}{(n^2-1)/(n^2+2)}=0.23 .$$
At fixed geometry the electronic part of the pair energy falls to $0.23^2\approx5\%$ of its vacuum value, and the electronic part of $E_3$ relative to it falls by a further factor 0.23. These values are rough, because the real contrast varies with frequency; one ultraviolet oscillator for each medium gives about 7% instead of 5% for the pair energy. They also leave out the zero-frequency part of the interaction. The static permittivity of water, about 80, far exceeds that of silica, about 4, so the static contrast is large and negative. Unless dissolved ions screen it, this part adds to the pair attraction and can reverse the sign of $E_3$. None of these continuum estimates applies at 0.36 nm, where no water fits between the units.

The sign found for one triple cannot be carried over to a whole particle on a surface, which contains triangles of many shapes. That correction requires the sum over all of them.

Numerical values quoted here were computed with a short program.
